# Dilating an s band with inverse-square hopping: mass and edge: a numerical check

```python
"""Result under test: a simple cubic s band with hopping t = C/a^2 and fixed
on-site energy keeps its band-bottom mass under uniform dilation, while its
lower edge rises by 6 t (1 - 1/L^2).
Symbols: a = spacing (nm), t = hopping magnitude (eV), L = length ratio,
m = effective mass in units of the free-electron mass. The cation on-site
energy is the zero of energy. Supercell masses come from the energy response
to a phase twist at the boundary, without using the Bloch dispersion.
"""
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const

KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
SPACING = 0.33          # nm, rough cation spacing
MASS = 0.30             # rough oxide conduction-band mass
STRETCH = 1.01
SIZE = 6                # sites along each supercell edge
HOPPING = KINETIC / (MASS * SPACING**2)


def close(value, expected, relative=5e-5, absolute=1e-9):
    assert np.isclose(value, expected, rtol=relative, atol=absolute), (
        value, expected)


def bond_matrix(spacing, exponent=2, jitter=None, twist=0.0):
    """Neighbour matrix with weights (SPACING/distance)^exponent."""
    grid = np.stack(np.meshgrid(*[np.arange(SIZE)] * 3, indexing="ij"), -1)
    positions = grid.astype(float)
    if jitter is not None:
        positions = positions + jitter
    positions = positions * spacing
    labels = np.arange(SIZE**3).reshape((SIZE,) * 3)
    matrix = np.zeros((SIZE**3, SIZE**3), dtype=complex)
    for axis in range(3):
        neighbour = np.roll(labels, -1, axis=axis)
        vector = np.roll(positions, -1, axis=axis) - positions
        wraps = grid[..., axis] == SIZE - 1
        vector[..., axis] += wraps * SIZE * spacing
        distance = np.linalg.norm(vector, axis=-1)
        weight = (SPACING / distance)**exponent
        phase = np.exp(1j * twist * wraps) if axis == 0 else 1.0
        entries = weight * phase
        matrix[labels.ravel(), neighbour.ravel()] += entries.ravel()
        matrix[neighbour.ravel(), labels.ravel()] += entries.conj().ravel()
    return matrix


def edge_and_mass(spacing, exponent=2, jitter=None, overlap=0.0,
                  hopping=HOPPING):
    twist = 0.05
    energies = []
    for angle in (0.0, twist):
        bonds = bond_matrix(spacing, exponent, jitter, angle)
        metric = np.eye(SIZE**3) + overlap * bonds if overlap else None
        energies.append(eigh(-hopping * bonds, metric, eigvals_only=True,
                             subset_by_index=[0, 0])[0])
    mass = KINETIC * (twist / (SIZE * spacing))**2
    return energies[0], mass / (energies[1] - energies[0])


# Full real-space spectrum against the Bloch dispersion.
angles = 2 * np.pi * np.arange(SIZE) / SIZE
bloch = [-2 * HOPPING * sum(np.cos(q) for q in triple)
         for triple in itertools.product(angles, repeat=3)]
spectrum = eigh(-HOPPING * bond_matrix(SPACING), eigvals_only=True)
assert np.allclose(spectrum, np.sort(bloch), atol=1e-9)
close(spectrum[-1] - spectrum[0], 12 * HOPPING)

# Mass, edge shift and exponent law.
edge0, mass0 = edge_and_mass(SPACING)
edge1, mass1 = edge_and_mass(SPACING * STRETCH)
close(mass0, MASS)
close(mass1, mass0, relative=1e-7)
close(edge0, -6 * HOPPING)
close(edge1 - edge0, 6 * HOPPING * (1 - STRETCH**-2))
step = 1e-4
edge_up = edge_and_mass(SPACING * np.exp(step))[0]
edge_down = edge_and_mass(SPACING * np.exp(-step))[0]
volume_slope = (edge_up - edge_down) / (6 * step)
close(volume_slope, 4 * HOPPING)
exponent_ratios = {}
for power in (1, 2, 3, 4):
    before = edge_and_mass(SPACING, power)[1]
    after = edge_and_mass(SPACING * STRETCH, power)[1]
    exponent_ratios[power] = after / before
    close(after / before, STRETCH**(power - 2), relative=1e-7)

# Positional disorder, with every distance scaled by the same ratio.
JITTER = 0.05
random = np.random.default_rng(1)
disorder = []
for sample in range(8):
    shifts = JITTER * random.standard_normal((SIZE, SIZE, SIZE, 3))
    first = edge_and_mass(SPACING, jitter=shifts)
    second = edge_and_mass(SPACING * STRETCH, jitter=shifts)
    close(second[1], first[1], relative=1e-7)
    close(second[0], first[0] / STRETCH**2)
    disorder.append(first)
disorder_edge, disorder_mass = np.mean(disorder, axis=0)
assert disorder_edge < edge0

# Orbital overlap proportional to hopping, calibrated to the same mass.
OVERLAP = 0.10
overlap_hopping = HOPPING * (1 + 6 * OVERLAP)**2
overlap0 = edge_and_mass(SPACING, overlap=OVERLAP, hopping=overlap_hopping)
overlap1 = edge_and_mass(SPACING * STRETCH, overlap=OVERLAP,
                         hopping=overlap_hopping)
close(overlap0[1], MASS)
overlap_ratio = overlap1[1] / overlap0[1]
expected_ratio = ((1 + 6 * OVERLAP / STRETCH**2) / (1 + 6 * OVERLAP))**2
close(overlap_ratio, expected_ratio)


def two_shell_energy(wave_x, spacing, nearest_hopping):
    """Explicit sum over first and second neighbours, inverse-square law."""
    total = 0.0
    for site in itertools.product((-1, 0, 1), repeat=3):
        squared = sum(component**2 for component in site)
        if squared in (1, 2):
            strength = nearest_hopping * (SPACING / spacing)**2 / squared
            total -= strength * np.cos(wave_x * site[0] * spacing)
    return total


def two_shell_mass(spacing, nearest_hopping):
    wave = 0.005 / spacing
    rise = (two_shell_energy(wave, spacing, nearest_hopping)
            - two_shell_energy(0.0, spacing, nearest_hopping))
    return KINETIC * wave**2 / rise


shell_hopping = HOPPING / 3
close(two_shell_mass(SPACING, shell_hopping), MASS)
close(two_shell_mass(SPACING * STRETCH, shell_hopping), MASS)
shell_shift = (two_shell_energy(0, SPACING * STRETCH, shell_hopping)
               - two_shell_energy(0, SPACING, shell_hopping))
close(shell_shift, 2 * (edge1 - edge0) / 3)

# Cation s orbital bridged by oxygen p and s orbitals at bond midpoints.
P_DEPTH, S_DEPTH = 5.0, 15.0  # eV below the cation level


def bridged_band(wave_x, spacing, p_coupling, s_coupling):
    scale = (SPACING / spacing)**2
    waves = np.array([wave_x, 0.0, 0.0]) * spacing / 2
    matrix = np.diag([0.0] + [-P_DEPTH] * 3 + [-S_DEPTH] * 3).astype(complex)
    matrix[0, 1:4] = 2j * p_coupling * scale * np.sin(waves)
    matrix[0, 4:7] = 2 * s_coupling * scale * np.cos(waves)
    matrix[1:, 0] = matrix[0, 1:].conj()
    return np.linalg.eigvalsh(matrix)[-1]


def bridged_edge_mass(spacing, p_coupling, s_coupling):
    wave = 0.01 / spacing
    edge = bridged_band(0.0, spacing, p_coupling, s_coupling)
    rise = bridged_band(wave, spacing, p_coupling, s_coupling) - edge
    return edge, KINETIC * wave**2 / rise


bridges = []
for s_coupling in (0.0, 2.0):
    predicted_edge = (-S_DEPTH / 2
                      + np.sqrt(S_DEPTH**2 / 4 + 12 * s_coupling**2))
    s_gap = predicted_edge + S_DEPTH
    norm = 1 + 12 * s_coupling**2 / s_gap**2
    p_coupling = np.sqrt((HOPPING * norm + s_coupling**2 / s_gap)
                         * (predicted_edge + P_DEPTH))
    start = bridged_edge_mass(SPACING, p_coupling, s_coupling)
    end = bridged_edge_mass(SPACING * STRETCH, p_coupling, s_coupling)
    close(start[0], predicted_edge)
    close(start[1], MASS, relative=2e-4)
    bridges.append((p_coupling, s_coupling, start[0], end[0] - start[0],
                    end[1] / start[1]))
close(bridges[0][3], 0.0)
close(bridges[0][4], STRETCH**2)
assert bridges[1][3] < 0

# Degenerate filling: compare the parabola with a count of lattice states.
DENSITY_CM = 1e20
density = DENSITY_CM * 1e-21  # nm^-3
fermi_wave = (3 * np.pi**2 * density)**(1 / 3)
fermi_parabola = KINETIC * fermi_wave**2 / MASS
points, side = 120, 0.8
mesh = (np.arange(points) + 0.5) * side / points
one_axis = 2 * HOPPING * (1 - np.cos(mesh))
energies = (one_axis[:, None, None] + one_axis[None, :, None]
            + one_axis[None, None, :]).ravel()
octant_volume = density * SPACING**3 * (2 * np.pi)**3 / 16
rank = int(round(octant_volume / (side / points)**3))
fermi_lattice = np.partition(energies, rank)[rank]
phase = fermi_wave * SPACING
close(fermi_lattice / fermi_parabola, 1 - phase**2 / 20, relative=1e-3)
axis_drop = 1 - 2 * HOPPING * (1 - np.cos(phase)) / fermi_parabola
diagonal_drop = 1 - (6 * HOPPING * (1 - np.cos(phase / np.sqrt(3)))
                     / fermi_parabola)
close(axis_drop, phase**2 / 12, relative=0.02)
close(diagonal_drop, phase**2 / 36, relative=0.02)

# Thermal expansion at fixed on-site energy.
EXPANSION, HEATING, TEMPERATURE = 5e-6, 100.0, 300.0
thermal_edge = edge_and_mass(SPACING * (1 + EXPANSION * HEATING))[0]
thermal_shift = thermal_edge - edge0
close(thermal_shift, 12 * HOPPING * EXPANSION * HEATING, relative=2e-3)
thermal_energy = const.k * TEMPERATURE / const.e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("hbar^2/(2 m_e)", KINETIC, "eV nm^2", 5)
show("Spacing before dilation", SPACING, "nm")
show("Spacing after dilation", SPACING * STRETCH, "nm")
show("Length ratio L", STRETCH)
show("Hopping constant C", HOPPING * SPACING**2, "eV nm^2")
show("Hopping before", HOPPING, "eV")
show("Hopping after", HOPPING / STRETCH**2, "eV")
show("Supercell mass before", mass0, "m_e")
show("Supercell mass after", mass1, "m_e")
show("Edge minus on-site energy before", edge0, "eV")
show("Edge minus on-site energy after", edge1, "eV")
show("Edge rise", 1000 * (edge1 - edge0), "meV", 1)
show("Band width before", 12 * HOPPING, "eV", 3)
show("Band width after", 12 * HOPPING / STRETCH**2, "eV", 3)
show("Edge slope per ln volume", volume_slope, "eV", 3)
for power, ratio in exponent_ratios.items():
    show(f"Mass ratio after/before, hopping exponent {power}", ratio)
show("Two-shell nearest hopping at same mass", shell_hopping, "eV")
show("Two-shell edge rise", 1000 * shell_shift, "meV", 1)
show("Overlap chosen", OVERLAP, digits=2)
show("Overlap model mass ratio", overlap_ratio)
show("Overlap model edge rise", 1000 * (overlap1[0] - overlap0[0]), "meV", 1)
show("Disorder rms per coordinate / spacing", JITTER, digits=2)
show("Disorder samples", len(disorder), digits=0)
show("Sites per disorder sample", SIZE**3, digits=0)
show("Disorder mean edge shift", 1000 * (disorder_edge - edge0), "meV", 1)
show("Disorder mean mass before dilation", disorder_mass, "m_e")
show("Oxygen p depth below cation s", P_DEPTH, "eV", 1)
show("Oxygen s depth below cation s", S_DEPTH, "eV", 1)
for name, bridge in zip(("p bridge", "p+s bridge"), bridges):
    show(name + " p coupling", bridge[0], "eV", 3)
    show(name + " s coupling", bridge[1], "eV", 3)
    show(name + " initial edge minus cation level", bridge[2], "eV", 3)
    show(name + " edge shift", 1000 * bridge[3] + 0.0, "meV", 1)
    show(name + " mass ratio", bridge[4])
print(f"Electron density: {DENSITY_CM:.1e} cm^-3")
show("Fermi wave number", fermi_wave, "nm^-1", 3)
show("Fermi wave number times spacing", phase, digits=3)
show("Parabolic Fermi energy", 1000 * fermi_parabola, "meV", 1)
show("Lattice Fermi energy", 1000 * fermi_lattice, "meV", 1)
show("Energy reduction at k_F along axis", 100 * axis_drop, "%", 2)
show("Energy reduction at k_F along diagonal", 100 * diagonal_drop, "%", 2)
show("Thermal energy at 300 K", 1000 * thermal_energy, "meV", 1)
print(f"Linear expansion coefficient: {EXPANSION:.1e} K^-1")
show("Heating interval", HEATING, "K", 0)
show("Edge rise from thermal expansion", 1000 * thermal_shift, "meV", 2)
print("verified")
```

Printed output:

```
hbar^2/(2 m_e): 0.03810 eV nm^2
Spacing before dilation: 0.3300 nm
Spacing after dilation: 0.3333 nm
Length ratio L: 1.0100
Hopping constant C: 0.1270 eV nm^2
Hopping before: 1.1662 eV
Hopping after: 1.1432 eV
Supercell mass before: 0.3000 m_e
Supercell mass after: 0.3000 m_e
Edge minus on-site energy before: -6.9972 eV
Edge minus on-site energy after: -6.8593 eV
Edge rise: 137.9 meV
Band width before: 13.994 eV
Band width after: 13.719 eV
Edge slope per ln volume: 4.665 eV
Mass ratio after/before, hopping exponent 1: 0.9901
Mass ratio after/before, hopping exponent 2: 1.0000
Mass ratio after/before, hopping exponent 3: 1.0100
Mass ratio after/before, hopping exponent 4: 1.0201
Two-shell nearest hopping at same mass: 0.3887 eV
Two-shell edge rise: 91.9 meV
Overlap chosen: 0.10
Overlap model mass ratio: 0.9853
Overlap model edge rise: 138.9 meV
Disorder rms per coordinate / spacing: 0.05
Disorder samples: 8
Sites per disorder sample: 216
Disorder mean edge shift: -51.8 meV
Disorder mean mass before dilation: 0.3025 m_e
Oxygen p depth below cation s: 5.0 eV
Oxygen s depth below cation s: 15.0 eV
p bridge p coupling: 2.415 eV
p bridge s coupling: 0.000 eV
p bridge initial edge minus cation level: 0.000 eV
p bridge edge shift: 0.0 meV
p bridge mass ratio: 1.0201
p+s bridge p coupling: 3.480 eV
p+s bridge s coupling: 2.000 eV
p+s bridge initial edge minus cation level: 2.710 eV
p+s bridge edge shift: -92.1 meV
p+s bridge mass ratio: 1.0029
Electron density: 1.0e+20 cm^-3
Fermi wave number: 1.436 nm^-1
Fermi wave number times spacing: 0.474
Parabolic Fermi energy: 261.9 meV
Lattice Fermi energy: 258.9 meV
Energy reduction at k_F along axis: 1.86 %
Energy reduction at k_F along diagonal: 0.62 %
Thermal energy at 300 K: 25.9 meV
Linear expansion coefficient: 5.0e-06 K^-1
Heating interval: 100 K
Edge rise from thermal expansion: 6.99 meV
verified
```
